**Thermal peak of the quantum capacitance at a one-dimensional subband edge**

The program tests the result $C_{\max}=g\,\Phi_*\sqrt{m/(2\pi k_BT)}$ at $\mu=\eta_*k_BT$, in atomic units. Here $C=\partial n/\partial\mu$ is the quantum capacitance per length, $n$ the electron density per length, $\mu$ the chemical potential measured from the edge, $m$ the mass and $g$ the degeneracy. It asserts that explicit sums over the states of a long ring, differentiated numerically, agree with the derived capacitance at five values of $\mu/k_BT$ and three temperatures. It also asserts that the slope factor of the scaling function falls steadily through one zero on the grid used, and that the summed peaks follow $T^{-1/2}$ for a parabolic band and $T^{-3/4}$ for a quartic one. Further assertions cover the lifetime-broadened density of states and the series formula for the gate capacitance. The output gives $\eta_*=1.1089$ and $\Phi_*=0.4463$. For a 20 nm indium arsenide wire, modelled with hard walls, a two-band dispersion and rough parameters, the single-subband peak is 463 aF/µm at 77 K and 235 aF/µm at 300 K. The digits belong to this model, and a finite oxide barrier or other band parameters would shift them noticeably. The output also shows that in this model the next subband pair alone adds 49% at 300 K, so the single-subband law does not describe this wire at room temperature.

## Verification by program

```python
# Result under test: a parabolic one-dimensional subband (edge at energy 0) has
# quantum capacitance per length C = dn/dmu with a single finite thermal peak,
#   C_max = g*sqrt(m/(2*pi*kT))*Phi_star  at  mu = eta_star*kT,
# so that its height scales as T**(-1/2).
# Symbols (atomic units): n electrons per length, mu chemical potential from the
# edge, kT thermal energy, m mass, g degeneracy, eta = mu/kT,
# Phi(eta) = pi**(-1/2) * integral_0^inf x**(-1/2) h(x-eta) dx,
# h(y) = 1/(4*cosh(y/2)**2).
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, j0, j1, jn_zeros

HARTREE_EV = sc.value('Hartree energy in eV')
BOHR_NM = sc.value('Bohr radius') * 1e9
KB = sc.k / sc.value('Hartree energy')             # hartree per kelvin
CAP_UNIT = 4 * np.pi * sc.epsilon_0 * 1e12         # atomic unit in aF/um
FIELD_UNIT = sc.value('atomic unit of electric field') * 1e-8   # MV/cm

# ---- example parameters: rough values for an InAs nanowire transistor ----
diameter_nm, oxide_nm, gate_nm = 20.0, 5.0, 200.0
bulk_mass, gap_ev, gap_drift_ev = 0.023, 0.35, 0.05
kappa_wire, kappa_oxide, mobility = 15.0, 20.0, 5000.0   # mobility in cm2/Vs
g = 2
temps = np.array([77.0, 150.0, 300.0])
radius = diameter_nm / 2 / BOHR_NM
gap = gap_ev / HARTREE_EV


def two_band_energy(gamma, gap_):
    """Solve E*(1+E/gap) = gamma for the conduction-band energy E."""
    return gap_ / 2 * (np.sqrt(1 + 4 * gamma / gap_) - 1)


def subband(bessel_zero, mass, gap_):
    """Parabolic-equivalent confinement energy, true edge, edge mass."""
    gamma = bessel_zero**2 / (2 * mass * radius**2)
    return gamma, two_band_energy(gamma, gap_), mass * np.sqrt(1 + 4 * gamma / gap_)


zero0, zero1 = jn_zeros(0, 1)[0], jn_zeros(1, 1)[0]
gamma0, edge0, m = subband(zero0, bulk_mass, gap)
gamma1, edge1, m_second = subband(zero1, bulk_mass, gap)

# ---- direct road: explicit sum over the states of a long ring ----
RING = 1.0e5                                       # circumference in bohr
K = 2 * np.pi / RING * np.arange(-4000, 4001)


def parabola(k):
    return k**2 / (2 * m)


def two_band(k):
    return two_band_energy(gamma0 + k**2 / (2 * bulk_mass), gap) - edge0


def second_band(k):
    return two_band_energy(gamma1 + k**2 / (2 * bulk_mass), gap) - edge0


def quartic(k):
    return (k**2 / (2 * m))**2 / 1e-3


def ring_density(mu, kT, band=parabola):
    return g / RING * expit((mu - band(K)) / kT).sum()


def ring_cap(mu, kT, band=parabola):
    d = 1e-3 * kT
    return (ring_density(mu + d, kT, band) - ring_density(mu - d, kT, band)) / (2 * d)


def find_peak(cap, kT):
    r = minimize_scalar(lambda x: -cap(x * kT), bounds=(-2, 6), method='bounded',
                        options={'xatol': 1e-8})
    return r.x, -r.fun


# ---- derived road: the scaling function and its slope ----
def h(y):
    return expit(y) * expit(-y)


def phi(eta):
    top = max(eta, 0.0) + 40
    return quad(lambda x: h(x - eta), 0, top, weight='alg', wvar=(-0.5, 0),
                epsabs=1e-13, epsrel=1e-12, limit=200)[0] / np.sqrt(np.pi)


def slope_factor(eta):
    """S(eta), defined by Phi' = h*S/sqrt(pi); box width a = t**2."""
    def integrand(t):
        return (1 - h(eta - t * t) / h(eta)) / t**2
    return sum(quad(integrand, a, b, epsabs=1e-11, epsrel=1e-10, limit=200)[0]
               for a, b in ((0, 2), (2, 6), (6, np.inf)))


def formula_cap(eta, kT):
    return g * np.sqrt(m / (2 * np.pi * kT)) * phi(eta)


for eta in (-4.0, -1.0, 0.5, 1.5, 3.0):
    z = -mp.exp(eta)
    assert abs(phi(eta) + float(mp.re(mp.polylog(-0.5, z)))) < 1e-8
    exact_slope = -float(mp.re(mp.polylog(-1.5, z)))
    assert abs(h(eta) * slope_factor(eta) / np.sqrt(np.pi) - exact_slope) < 1e-7
    for T in temps:
        kT = KB * T
        assert abs(ring_cap(eta * kT, kT) / formula_cap(eta, kT) - 1) < 2e-6
        n_formula = -g * np.sqrt(m * kT / (2 * np.pi)) * float(mp.re(mp.polylog(0.5, z)))
        assert abs(ring_density(eta * kT, kT) / n_formula - 1) < 1e-8

phi_edge = phi(0.0)
assert abs(phi_edge - float((1 - mp.mpf(2)**1.5) * mp.zeta(-0.5))) < 1e-9
assert abs(phi(-12.0) / np.exp(-12.0) - 1) < 1e-4
s_grid = np.array([slope_factor(x) for x in np.linspace(-8, 6, 57)])
assert np.all(np.diff(s_grid) < 0) and s_grid[0] > 0 > s_grid[-1]
assert abs(s_grid[0] - np.sqrt(np.pi)) < 5e-3
eta_star = brentq(slope_factor, 0, 5, xtol=1e-11)
phi_star = phi(eta_star)
half_low = brentq(lambda x: phi(x) - phi_star / 2, -5, eta_star)
half_high = brentq(lambda x: phi(x) - phi_star / 2, eta_star, 30)

# Scaling of the directly summed peak, and a band for which the exponent differs.
scan = np.array([20.0, 50.0, 77.0, 150.0, 300.0, 600.0])


def exponent(band):
    tops = [find_peak(lambda mu: ring_cap(mu, KB * T, band), KB * T)[1] for T in scan]
    return np.polyfit(np.log(scan), np.log(tops), 1)[0]


exp_parabola, exp_quartic = exponent(parabola), exponent(quartic)
assert abs(exp_parabola + 0.5) < 1e-6
assert abs(exp_quartic + 0.75) < 1e-5

# Fixed chemical potential above the edge: approach to the zero-temperature value.
mu_fixed, kT_cold = 0.020 / HARTREE_EV, KB * 10
cold_excess = ring_cap(mu_fixed, kT_cold) / (g / np.pi * np.sqrt(m / (2 * mu_fixed))) - 1
assert abs(cold_excess / (np.pi**2 / 8 * (kT_cold / mu_fixed)**2) - 1) < 0.03

# Edge mass from the curvature of the two-band dispersion.
dk = 1e-4
assert abs(2 * two_band(dk) / dk**2 * m - 1) < 1e-3

# ---- lifetime broadening ----
tau = m * sc.m_e * mobility * 1e-4 / sc.e
width = sc.hbar / (2 * tau) / sc.e / HARTREE_EV    # Lorentzian half-width


def broadened_root(e):
    return np.real((e + 1j * width)**-0.5)


for e in (-1.5 * width, 0.7 * width):
    smeared = quad(lambda s: 2 / np.pi / ((s * s - e / width)**2 + 1), 0, np.inf)[0]
    assert abs(smeared / np.sqrt(width) / broadened_root(e) - 1) < 1e-6
r = minimize_scalar(lambda x: -broadened_root(x * width), bounds=(-2, 4),
                    method='bounded', options={'xatol': 1e-9})
assert abs(r.x - 1 / np.sqrt(3)) < 1e-5
ceiling = g / np.pi * np.sqrt(m / 2) * (-r.fun)
assert abs(-r.fun * np.sqrt(width) - 3**0.75 / 2**1.5) < 1e-9


def lifetime_cap(mu, kT):
    y = np.linspace(-35, 35, 20001)
    return g / np.pi * np.sqrt(m / 2) * np.sum(
        broadened_root(mu + y * kT) * h(y)) * (y[1] - y[0])


# ---- finite gate length with hard ends ----
k_box = np.pi * BOHR_NM / gate_nm * np.arange(1, 3001)


def box_cap(mu, kT):
    return g * BOHR_NM / gate_nm * np.sum(h((parabola(k_box) - mu) / kT)) / kT


# ---- geometry: inverse capacitance U from wire interior and insulator ----
def enclosed(s):
    """Fraction of the ground-subband charge inside radius s*R."""
    return s**2 * (j0(zero0 * s)**2 + j1(zero0 * s)**2) / j1(zero0)**2


part = quad(lambda s: 2 * s * j0(zero0 * s)**2, 0, 0.6)[0]
whole = quad(lambda s: 2 * s * j0(zero0 * s)**2, 0, 1)[0]
assert abs(enclosed(0.6) - part / whole) < 1e-9
U_wire = 2 / kappa_wire * quad(lambda s: enclosed(s)**2 / s, 0, 1)[0]
U_oxide = 2 / kappa_oxide * np.log(1 + 2 * oxide_nm / diameter_nm)
U = U_wire + U_oxide


def coupled_density(gate, kT, coupling):
    return brentq(lambda n: ring_density(gate - coupling * n, kT) - n,
                  0, ring_density(gate, kT), xtol=1e-17, rtol=1e-14)


rows = []
for T in temps:
    kT = KB * T
    x_ring, c_ring = find_peak(lambda mu: ring_cap(mu, kT), kT)
    c = g * np.sqrt(m / (2 * np.pi * kT)) * phi_star
    assert abs(c_ring / c - 1) < 2e-6 and abs(x_ring - eta_star) < 1e-4
    mu = eta_star * kT
    n = ring_density(mu, kT)
    gates = []
    for coupling in (U, U / 2):                    # mean field; contact exchange
        v, d = mu + coupling * n, 1e-2 * kT
        slope = (coupled_density(v + d, kT, coupling)
                 - coupled_density(v - d, kT, coupling)) / (2 * d)
        gates.append(1 / (1 / c + coupling))
        assert abs(slope / gates[-1] - 1) < 1e-4
    second = 2 * ring_cap(mu, kT, second_band) / c
    kane = find_peak(lambda q: ring_cap(q, kT, two_band), kT)[1] / c - 1
    life = find_peak(lambda q: lifetime_cap(q, kT), kT)[1]
    box = find_peak(lambda q: box_cap(q, kT), kT)[1] / c - 1
    rows.append([kT * HARTREE_EV, c * CAP_UNIT, mu * HARTREE_EV, n / BOHR_NM,
                 100 * second, 100 * kane, life * CAP_UNIT, 100 * (life / c - 1),
                 100 * box, gates[0] * CAP_UNIT, gates[1] * CAP_UNIT,
                 2 * n / (kappa_oxide * radius) * FIELD_UNIT])
data = np.array(rows).T


def local_exponent(values):
    return np.log(values[1] / values[0]) / np.log(temps[1] / temps[0])


assert -0.5 < local_exponent(data[6]) < 0
assert -0.5 < local_exponent(data[9]) < 0
wider_gap = gap + gap_drift_ev / HARTREE_EV
m_drift = subband(zero0, bulk_mass * wider_gap / gap, wider_gap)[2]

print(f"Peak position eta_star = {eta_star:.6f} (pure number)")
print(f"Peak value Phi_star = {phi_star:.6f} (pure number)")
print(f"Value at the edge Phi(0) = {phi_edge:.6f} (pure number)")
print(f"Half-height points in eta = {half_low:.4f} and {half_high:.4f} (pure numbers)")
print(f"Full width at half height = {half_high - half_low:.4f} kT")
print(f"Fitted exponent, parabolic band, 20-600 K = {exp_parabola:.6f}")
print(f"Fitted exponent, quartic band, 20-600 K = {exp_quartic:.6f}")
print(f"Excess over T=0 value at mu=0.020 eV, 10 K = {100 * cold_excess:.3f} %")
print(f"Wire diameter = {diameter_nm:.0f} nm; insulator = {oxide_nm:.0f} nm")
print(f"Gate length = {gate_nm:.0f} nm; mobility = {mobility:.0f} cm2/Vs")
print(f"Bulk mass = {bulk_mass:.3f} m_e; gap = {gap_ev:.2f} eV; g = {g}")
print(f"Relative permittivity: wire {kappa_wire:.0f}, insulator {kappa_oxide:.0f}")
print(f"First subband edge above bulk band edge = {edge0 * HARTREE_EV:.4f} eV")
print(f"Mass at first subband edge = {m:.5f} m_e")
print(f"Spacing to next subband pair = {(edge1 - edge0) * HARTREE_EV:.4f} eV")
print(f"Mass at next subband edge = {m_second:.5f} m_e")
print("Three values per line below: 77 K, 150 K, 300 K")
labels = [("Thermal energy kT", "eV", 5), ("Peak quantum capacitance", "aF/um", 2),
          ("Peak position above edge", "eV", 5), ("Electron density at peak", "1/nm", 5),
          ("Added by next subband pair at peak", "%", 3),
          ("Peak change from nonparabolicity", "%", 2),
          ("Peak with lifetime broadening", "aF/um", 2),
          ("Peak change from lifetime broadening", "%", 2),
          ("Peak change from finite gate length", "%", 2),
          ("Peak gate capacitance, mean field", "aF/um", 2),
          ("Peak gate capacitance, contact exchange", "aF/um", 2),
          ("Insulator field at wire surface", "MV/cm", 5)]
for (label, unit, digits), values in zip(labels, data):
    print(f"{label}: " + ", ".join(f"{v:.{digits}f}" for v in values) + f" {unit}")
print(f"Peak ratio 77 K to 300 K = {data[1][0] / data[1][2]:.4f}")
print(f"Lifetime = {tau * 1e15:.1f} fs; half-width = {width * HARTREE_EV:.5f} eV")
print(f"Lifetime-limited peak at T=0 = {ceiling * CAP_UNIT:.2f} aF/um")
print(f"Exponent 77-150 K with lifetime broadening = {local_exponent(data[6]):.4f}")
print(f"Exponent 77-150 K of gate capacitance = {local_exponent(data[9]):.4f}")
print(f"Insulator capacitance = {CAP_UNIT / U_oxide:.1f} aF/um")
print(f"Wire-interior capacitance = {CAP_UNIT / U_wire:.1f} aF/um")
print(f"Total geometric capacitance = {CAP_UNIT / U:.1f} aF/um")
print(f"Assumed gap increase on cooling = {gap_drift_ev:.2f} eV")
print(f"Peak change from that gap and mass drift = {100 * (np.sqrt(m_drift / m) - 1):.2f} %")
print("done: every assertion held")
```

Running it gives:

```
Peak position eta_star = 1.108949 (pure number)
Peak value Phi_star = 0.446295 (pure number)
Value at the edge Phi(0) = 0.380105 (pure number)
Half-height points in eta = -1.0934 and 6.8400 (pure numbers)
Full width at half height = 7.9334 kT
Fitted exponent, parabolic band, 20-600 K = -0.500000
Fitted exponent, quartic band, 20-600 K = -0.750000
Excess over T=0 value at mu=0.020 eV, 10 K = 0.234 %
Wire diameter = 20 nm; insulator = 5 nm
Gate length = 200 nm; mobility = 5000 cm2/Vs
Bulk mass = 0.023 m_e; gap = 0.35 eV; g = 2
Relative permittivity: wire 15, insulator 20
First subband edge above bulk band edge = 0.0783 eV
Mass at first subband edge = 0.03329 m_e
Spacing to next subband pair = 0.0869 eV
Mass at next subband edge = 0.04471 m_e
Three values per line below: 77 K, 150 K, 300 K
Thermal energy kT: 0.00664, 0.01293, 0.02585 eV
Peak quantum capacitance: 462.93, 331.68, 234.53 aF/um
Peak position above edge: 0.00736, 0.01433, 0.02867 eV
Electron density at peak: 0.04621, 0.06449, 0.09121 1/nm
Added by next subband pair at peak: 0.003, 1.906, 48.785 %
Peak change from nonparabolicity: 2.36, 4.59, 9.12 %
Peak with lifetime broadening: 397.47, 305.49, 224.83 aF/um
Peak change from lifetime broadening: -14.14, -7.89, -4.14 %
Peak change from finite gate length: -4.71, -3.41, -2.43 %
Peak gate capacitance, mean field: 299.30, 238.32, 183.66 aF/um
Peak gate capacitance, contact exchange: 363.55, 277.36, 206.00 aF/um
Insulator field at wire surface: 0.00665, 0.00929, 0.01313 MV/cm
Peak ratio 77 K to 300 K = 1.9739
Lifetime = 94.6 fs; half-width = 0.00348 eV
Lifetime-limited peak at T=0 = 651.49 aF/um
Exponent 77-150 K with lifetime broadening = -0.3947
Exponent 77-150 K of gate capacitance = -0.3416
Insulator capacitance = 2744.1 aF/um
Wire-interior capacitance = 1224.6 aF/um
Total geometric capacitance = 846.8 aF/um
Assumed gap increase on cooling = 0.05 eV
Peak change from that gap and mass drift = 3.47 %
done: every assertion held
```
